# Neutron and x-ray weights of the partial structure factors in silica

## Problem

A diffraction experiment on silica, SiO₂, measures one total structure factor. The structure contains three kinds of atom pair, Si-Si, Si-O and O-O, each with its own partial structure factor.

1. Derive the weight with which each partial enters the total.
2. Evaluate the three weights for neutrons, with coherent scattering lengths \(b_{\rm Si}=4.15\) fm and \(b_{\rm O}=5.80\) fm. These are rounded tabulated inputs for the natural elements.
3. Evaluate them for x-rays in the limit of zero scattering angle, treating the atoms as neutral.
4. State what the percentages mean, and how far they can be trusted.

Assume single, coherent, elastic scattering. For x-rays, ignore resonance corrections at first. The wave vector transfer is \(\mathbf Q\), of magnitude \(Q\). The forward beam at \(\mathbf Q=0\) is excluded, so "zero angle" means the limit \(Q\to0\).

## Hints

**Hint 1.** Write the scattered amplitude as a sum over atoms and square it. Separate the terms in which an atom is paired with itself.

**Hint 2.** Group the remaining terms by species. Si-O and O-Si are two sets of ordered pairs but one partial structure factor.

**Hint 3.** With two species, all three weights follow from one number: the share of silicon in the scattering length of an SiO₂ unit.

**Hint 4.** At \(Q\to0\) all the electrons of an atom scatter in phase.

## Full solution

### From amplitudes to partials

Let atom \(j\), at position \(\mathbf r_j\), have scattering length \(a_j\). For neutrons \(a=b\). For x-rays \(a=r_e f(Q)\), where \(r_e\) is the classical electron radius and \(f\) is the atomic form factor in electrons. The polarization factor is common to all pairs and is taken as already divided out. The intensity per atom is then

\[
\frac{I(\mathbf Q)}{N}=\frac1N\left|\sum_j a_j e^{i\mathbf Q\cdot\mathbf r_j}\right|^2
=\frac1N\sum_{i,j}a_i a_j e^{i\mathbf Q\cdot(\mathbf r_i-\mathbf r_j)} .
\]

The terms with \(i=j\) have phase factor one. With atomic fractions \(c_\alpha\), they give

\[
\langle a^2\rangle=\sum_\alpha c_\alpha a_\alpha^2 .
\]

This self term carries no information about distances. For neutrons it gains an incoherent part, because nuclei of one element differ in isotope and spin state. If these differences are uncorrelated between sites, the average of a product over two different atoms is the product of the averages. The terms with \(i\ne j\) therefore contain the mean, coherent lengths, and the weights are unaffected.

In the terms with \(i\neq j\), each pair appears in both orders. The two exponentials are complex conjugates, so their sum can be written with cosines. Define the Faber-Ziman partial structure factor, for \(\mathbf Q\) away from the forward beam, by

\[
S_{\alpha\beta}(\mathbf Q)-1=\frac{1}{N c_\alpha c_\beta}
\sum_{i\in\alpha}\ \sum_{j\in\beta,\,j\ne i}\cos[\mathbf Q\cdot(\mathbf r_i-\mathbf r_j)] .
\]

Multiplying by \(c_\alpha c_\beta a_\alpha a_\beta\) and summing over ordered species pairs restores the terms with \(i\ne j\):

\[
\frac{I}{N}-\langle a^2\rangle=\sum_{\alpha,\beta}c_\alpha c_\beta a_\alpha a_\beta\,[S_{\alpha\beta}-1].
\]

In a glass one also averages over directions, which replaces the cosine by \(\sin(Qr)/(Qr)\). The prefactors do not change.

### Normalization and the factor of two

Define the total structure factor by dividing by the square of the mean length:

\[
S(Q)-1=\frac{I/N-\langle a^2\rangle}{\langle a\rangle^2},\qquad
\langle a\rangle=\sum_\alpha c_\alpha a_\alpha .
\]

The cosine is even, so \(S_{\rm SiO}=S_{\rm OSi}\), and the two equal cross terms can be joined. Hence

\[
S-1=w_{\rm SiSi}(S_{\rm SiSi}-1)+w_{\rm SiO}(S_{\rm SiO}-1)+w_{\rm OO}(S_{\rm OO}-1),
\]

\[
w_{\rm SiSi}=\frac{c_{\rm Si}^2a_{\rm Si}^2}{\langle a\rangle^2},\quad
w_{\rm SiO}=\frac{2c_{\rm Si}c_{\rm O}a_{\rm Si}a_{\rm O}}{\langle a\rangle^2},\quad
w_{\rm OO}=\frac{c_{\rm O}^2a_{\rm O}^2}{\langle a\rangle^2}.
\]

The numerators add up to \((c_{\rm Si}a_{\rm Si}+c_{\rm O}a_{\rm O})^2=\langle a\rangle^2\), so the weights sum to one. If the cross term were counted in one order, its neutron weight would be 19.41 percent, half the correct value, and the sum would fall short of 100 percent.

### One number for silica

In SiO₂, \(c_{\rm Si}=1/3\) and \(c_{\rm O}=2/3\). Define

\[
x=\frac{c_{\rm Si}a_{\rm Si}}{\langle a\rangle}
=\frac{a_{\rm Si}/3}{(a_{\rm Si}+2a_{\rm O})/3}
=\frac{a_{\rm Si}}{a_{\rm Si}+2a_{\rm O}} .
\]

The oxygen share is \(c_{\rm O}a_{\rm O}/\langle a\rangle=1-x\), and therefore

\[
w_{\rm SiSi}=x^2,\qquad w_{\rm SiO}=2x(1-x),\qquad w_{\rm OO}=(1-x)^2 .
\]

Two limits help in reading this. If silicon did not scatter, \(x=0\) and the O-O partial would have all the weight. If both atoms scattered equally, \(x=1/3\) and the weights would be \(1/9,\,4/9,\,4/9\), set by composition alone.

The positions of the atoms do not appear in the weights. The normalization fails if \(\langle a\rangle=0\), which can happen when scattering lengths of opposite sign cancel. With opposite signs the cross weight is negative, and the weights are no longer fractions between zero and one. Both lengths are positive here.

### Neutrons

The scattering length of one SiO₂ unit is

\[
b_{\rm Si}+2b_{\rm O}=4.15+2(5.80)=15.75\ \text{fm},
\]

so the mean per atom is 5.250 fm and

\[
x=\frac{4.15}{15.75}=0.26349,\qquad 1-x=0.73651 .
\]

The weights are

\[
\begin{aligned}
w_{\rm SiSi}&=(0.26349)^2=0.0694,\\
w_{\rm SiO}&=2(0.26349)(0.73651)=0.388,\\
w_{\rm OO}&=(0.73651)^2=0.542 .
\end{aligned}
\]

To whole percentages they are **7, 39 and 54 percent** for Si-Si, Si-O and O-O. Oxygen gains twice: it is the more abundant atom, and its nucleus has the larger scattering length.

### X-rays at zero angle

The form factor is the Fourier transform of the electron density \(\rho\) of the atom:

\[
f(\mathbf Q)=\int\rho(\mathbf r)e^{i\mathbf Q\cdot\mathbf r}\,d^3r .
\]

As \(Q\to0\) the phase factor tends to one, and the integral becomes the number of electrons. For neutral atoms \(f_{\rm Si}(0)=14\) and \(f_{\rm O}(0)=8\).

With \(r_e=2.8179\) fm, the scattering lengths are \(14r_e=39.45\) fm and \(8r_e=22.54\) fm. The common factor \(r_e\) cancels in the share:

\[
x=\frac{14}{14+2(8)}=\frac{14}{30}=0.46667,\qquad 1-x=\frac{16}{30}.
\]

Thus

\[
\begin{aligned}
w_{\rm SiSi}&=(14/30)^2=0.2178,\\
w_{\rm SiO}&=2(14/30)(16/30)=0.4978,\\
w_{\rm OO}&=(16/30)^2=0.2844 ,
\end{aligned}
\]

or **22, 50 and 28 percent**. One silicon atom has nearly as many electrons as two oxygen atoms, so the two species share the amplitude almost equally.

### A numerical test of the decomposition

The weights can be recovered without using their formula. Take a periodic, cristobalite-like network of 192 atoms in a cubic box of edge 1.426 nm, with small random displacements. It need not represent a glass, because the decomposition holds for any arrangement.

At 215 wave vectors, the total intensity was calculated from the summed amplitudes and the partials from explicit pair sums. Solving the resulting linear equations for three unknown coefficients gave 6.94, 38.81 and 54.24 percent for neutrons, and 21.78, 49.78 and 28.44 percent for x-rays. These agree with the formula. The numerical output lists both sets.

### What a weight means

A weight multiplies \(S_{\alpha\beta}-1\). It is not the fraction of detected particles scattered by that kind of pair. The partials differ in size and sign at a given \(Q\), and the measured intensity also contains the self term. An O-O weight of 54 percent therefore does not mean that 54 percent of the neutron intensity comes from O-O pairs.

The two experiments emphasize different pairs. From neutrons to zero-angle x-rays, the Si-Si weight rises by a factor of about three, while the O-O weight falls by nearly half. Together they still supply two linear equations for three partials at each \(Q\), so further information is needed to separate all three.

### How firm are the percentages?

For neutrons, the result depends on the ratio \(b_{\rm Si}/b_{\rm O}=0.7155\). All three rounded percentages stay the same for ratios from 0.7091 to 0.7343. Relative to the value used, this is a decrease of 0.9 percent or an increase of 2.6 percent. Both ends are set by the O-O weight, which reaches 54.5 percent at the lower end and 53.5 percent at the upper.

Neutrons also interact weakly with the atomic electrons. The corresponding scattering length is negative, with a rough size of 0.0013 fm per electron. Shifting both scattering lengths by this size for every electron, in either direction, moves no weight by more than about 0.07 percentage points. This is negligible at the precision quoted.

For x-rays, the assignment of electrons to atoms matters much more. Suppose each oxygen is assigned \(q\) extra electrons, taken from silicon. Then \(f_{\rm Si}(0)=14-2q\) and \(f_{\rm O}(0)=8+q\). The total per unit remains 30, but

\[
x=\frac{14-2q}{30}.
\]

For \(q=1\) the weights are 16, 48 and 36 percent. For \(q=2\) both species have ten electrons, and the weights take the equal-scatterer values of 11, 44 and 44 percent. The result 22, 50, 28 thus belongs to the neutral-atom convention.

This does not make the long-wavelength intensity ambiguous. Let \(A_\alpha=\sum_{j\in\alpha}e^{i\mathbf Q\cdot\mathbf r_j}\). For density fluctuations that preserve the composition, \(A_{\rm O}=2A_{\rm Si}\) as \(Q\to0\), and the total amplitude is

\[
a_{\rm Si}A_{\rm Si}+a_{\rm O}A_{\rm O}=(a_{\rm Si}+2a_{\rm O})A_{\rm Si}.
\]

The bracket is fixed by the 30 electrons of the unit. Reassigning electrons changes the weights and the self term together, and leaves the intensity unchanged under this condition.

## Variation 1: the area of the Si-O bond peak

*Each silicon has four oxygen neighbours. What area does the Si-O bond peak have in the weighted radial distribution, if the scattering lengths are held constant?*

Define the area as the sum of \(a_i a_j\) over ordered bonded pairs, divided by \(N\langle a\rangle^2\). There are \(c_{\rm Si}N\) silicon atoms, each with \(n_{\rm SiO}\) oxygen neighbours. Counting both orders gives \(2c_{\rm Si}Nn_{\rm SiO}\) ordered pairs, so

\[
A_{\rm SiO}=\frac{2c_{\rm Si}n_{\rm SiO}a_{\rm Si}a_{\rm O}}{\langle a\rangle^2}
=\frac{w_{\rm SiO}\,n_{\rm SiO}}{c_{\rm O}} .
\]

The last step uses the definition of \(w_{\rm SiO}\), which contains one more factor \(c_{\rm O}\). With \(n_{\rm SiO}=4\),

\[
A^{\rm neutron}=\frac{0.3881\times4}{2/3}=2.329,\qquad
A^{\rm x\text{-}ray}=\frac{0.4978\times4}{2/3}=2.987 .
\]

A direct count over the bonded pairs of the 192-atom network gives the same areas. The same four bonds produce an x-ray peak 28 percent larger than the neutron peak. To obtain a coordination number from a peak area, one must therefore divide out the weight and multiply by \(c_{\rm O}\).

The x-ray value uses the zero-angle form factors at all \(Q\). A measured peak is also broadened by the finite range of \(Q\), and may overlap its neighbours.

## Variation 2: x-rays away from zero angle

*How do the x-ray weights change at the wave vectors where a diffraction pattern is measured?*

The formula for \(x\) still holds at each \(Q\), with \(f_{\rm Si}(Q)\) and \(f_{\rm O}(Q)\) in place of the electron numbers. For a spherical atom, let \(u\) be the cosine of the angle between \(\mathbf Q\) and \(\mathbf r\). The angular integral is

\[
2\pi\int_{-1}^{1}e^{iQru}\,du=4\pi\frac{\sin Qr}{Qr},
\]

and therefore

\[
f(Q)=\int_0^\infty4\pi r^2\rho(r)\frac{\sin Qr}{Qr}\,dr .
\]

The densities come from spin-restricted Hartree-Fock calculations of the free atoms in the cc-pVTZ basis, with the electrons of the open p shell spread evenly over its three orbitals. This keeps each atom spherical. The results are:

| \(Q\) (nm⁻¹) | \(f_{\rm Si}\) | \(f_{\rm O}\) | Si-Si, Si-O, O-O (%) |
|---:|---:|---:|:---:|
| 15 | 11.50 | 6.91 | 21, 50, 30 |
| 50 | 7.23 | 2.97 | 30, 50, 20 |
| 100 | 3.77 | 1.57 | 30, 50, 21 |
| 200 | 1.51 | 0.93 | 20, 49, 31 |

Some rows do not add to 100 because of rounding. The last digits depend on the basis and the method. A larger basis with diffuse functions lowers \(f_{\rm Si}\) at 15 nm⁻¹ by 0.04. Spin-unrestricted Hartree-Fock densities in that basis, averaged over directions, give \(f_{\rm Si}=11.61\) and \(f_{\rm O}=6.97\) at 15 nm⁻¹ and \(f_{\rm O}=3.03\) at 50 nm⁻¹. The weights then move by up to 0.6 percentage points, enough to turn the O-O entry at 50 nm⁻¹ from 20 into 21, and the shares of amplitude quoted below move by up to one point. With the values in the table, at 50 nm⁻¹, for example,

\[
x=\frac{7.227}{7.227+2(2.967)}=0.549,\qquad x^2=0.30 .
\]

For neutral atoms, the Si-Si weight does not change in one direction. By 15 nm⁻¹ silicon has lost 18 percent of its zero-angle amplitude and oxygen 14 percent, so the silicon share drops slightly. At 50 nm⁻¹ silicon retains 52 percent and oxygen 37 percent, so the share has risen. By 200 nm⁻¹ the order has reversed again.

The Si-O weight hardly moves, for a reason visible in its formula:

\[
2x(1-x)=\frac12-2\left(x-\frac12\right)^2 .
\]

It has a maximum at \(x=1/2\), and the x-ray share stays near that value at all the listed points. A change in \(x\) then transfers weight mainly between Si-Si and O-O.

For real silica glass, the composition and neutron inputs used here are realistic, and the neutron percentages can be used across the pattern at this precision. The zero-angle x-ray percentages cannot: at 50 nm⁻¹, Si-Si has risen from 22 to about 30 percent and O-O has fallen from 28 to 20 or 21, depending on the form factors used. Near an absorption edge, resonance terms must be added as well. As a measure of sensitivity, a trial increase of 0.3 electron in \(f_{\rm Si}(0)\) raises the Si-Si weight by about 0.5 percentage points. The free-atom calculation leaves out spin polarization, electron correlation, relativity and bonding. Its form factors are therefore estimates for the atoms in the glass. Charge transfer matters most at small \(Q\). Hartree-Fock form factors of free Si²⁺ and O⁻ ions, which correspond to \(q=1\), give about 18, 49 and 33 percent at 15 nm⁻¹ in a basis with diffuse functions (18, 49 and 34 in cc-pVTZ), and the initial dip in the Si-Si weight disappears. From 50 nm⁻¹ upward, the same transfer changes the listed weights by less than one percentage point.

## Table of computed values

```
Weights are listed in the order Si-Si, Si-O, O-O
atomic fractions Si, O: 0.3333, 0.6667
neutron lengths b_Si, b_O: 4.15, 5.80 fm
mean neutron length: 5.250 fm
neutron Si share x: 0.26349
neutron weights: 6.94, 38.81, 54.24 %
neutron weights recovered from network: 6.94, 38.81, 54.24 %
ratio b_Si/b_O: 0.7155
ratio range, same rounding: 0.7091 to 0.7343
electron numbers Si, O: 14, 8
classical electron radius: 2.8179 fm
x-ray lengths Si, O at Q=0: 39.45, 22.54 fm
mean x-ray length at Q=0: 28.18 fm
x-ray Si share x: 0.46667
x-ray weights at Q=0: 21.78, 49.78, 28.44 %
x-ray weights recovered from network: 21.78, 49.78, 28.44 %
Si-O weight counted in one order only, neutron: 19.41 %
Si-O weight counted in one order only, x-ray: 24.89 %
test network: 192 atoms, box edge 1.426 nm
wave vectors used: 215
O neighbours of Si: 4
Si-O peak area, neutron: 2.329 (dimensionless)
Si-O peak area, x-ray: 2.987 (dimensionless)
Q = 15 1/nm: f_Si = 11.495, f_O = 6.913 electrons
x-ray weights at Q = 15 1/nm: 20.61, 49.58, 29.81 %
Q = 50 1/nm: f_Si = 7.227, f_O = 2.967 electrons
x-ray weights at Q = 50 1/nm: 30.16, 49.52, 20.33 %
Q = 100 1/nm: f_Si = 3.766, f_O = 1.569 electrons
x-ray weights at Q = 100 1/nm: 29.75, 49.59, 20.66 %
Q = 200 1/nm: f_Si = 1.507, f_O = 0.932 electrons
x-ray weights at Q = 200 1/nm: 19.99, 49.44, 30.57 %
x-ray Q=0, 1 extra electron per O: 16.00, 48.00, 36.00 %
x-ray Q=0, 2 extra electrons per O: 11.11, 44.44, 44.44 %
x-ray Q=0, f_Si raised by 0.3 electron: 22.27, 49.84, 27.88 %
rough neutron-electron length: 0.0013 fm per electron
neutron weights with full neutron-electron shift: 6.97, 38.86, 54.17 %
largest such shift: 0.074 % points
```
